**Capture-emission-time maps: regularized recovery and feasible bounds**

The program recovers a nonnegative map x (mV per cell) from threshold shifts V(ts, tr) = Σ x [1 − exp(−ts/τc)] exp(−tr/τe), where ts and tr are stress and recovery times and τc and τe are capture and emission times. It asserts the blurring of the mixed derivative, the damping of map ripples, the four edge limits for an isolated trap group, and the optimality conditions of the regularized fits. Linear programs then bound the charge in nine map regions, and the program asserts that every true total lies inside its interval. In the synthetic silicon-carbide example, 80 mV of fast-emitting charge is invisible: its interval runs from 0 to 2041 mV, and both fits report about zero. Totals for fast capture and slow emission are bounded when the other time lies in the window, but their positions are not. Slow capture loses both amplitude and position at this noise level. On this map grid, which stops at τe = 1e-7 s, starting the recovery readings at 1e-9 s instead of 1e-5 s narrows the interval for the hidden charge to 72–90 mV. The upper end depends on that cutoff: with the emission axis extended two decades below the first reading, it returns to 2041 mV.

## Verification by program

```python
"""Recover a nonnegative capture-emission-time map and bound what data can tell.

Result under test: V(ts,tr) = sum_j x_j (1-exp(-ts/tc_j)) exp(-tr/te_j), x_j >= 0.
ts, tr: stress and recovery time (s); tc, te: capture and emission time (s);
x: threshold shift per map cell (mV). Regularized least squares gives one map;
linear programs give the range of each region total over all maps that fit.
Fast emission is invisible, slow emission and fast capture keep only totals,
and slow capture keeps only the sum of x/tc.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import cho_factor, cho_solve
from scipy.optimize import Bounds, LinearConstraint, brentq, milp, nnls
from scipy.special import erf

rng = np.random.default_rng(2718)
LN10 = np.log(10.0)
noise = 0.5                 # mV
kappa = 4.0                 # allowed deviation, in standard deviations
temperature = 300.0         # K
oxide_nm, oxide_volt = 50.0, 15.0
trap_ceiling = 1.0e12       # cm^-2
cox = 3.9 * const.epsilon_0 / (oxide_nm * 1e-9)             # F/m^2
ceiling = 1e3 * const.e * trap_ceiling * 1e4 / cox          # mV

stress = 10.0 ** np.linspace(-4, 4, 17)
recovery = 10.0 ** np.linspace(-5, 4, 28)
n_read = stress.size * recovery.size
grid = np.arange(-7.0, 7.01, 0.5)       # log10 of time in s, both axes
n_side = grid.size
fine_step = 0.05
fine = -7.225 + fine_step * np.arange(290)

# amplitude mV, then centre and width in decades for capture and for emission
parts = {
    "inside window": (120.0, 0.0, 0.8, 0.0, 0.8),
    "fast emission": (80.0, 0.0, 0.8, -6.25, 0.3),
    "slow emission": (80.0, 1.0, 0.5, 6.0, 0.4),
    "fast capture": (80.0, -6.0, 0.4, -1.0, 0.5),
    "slow capture": (100.0, 6.0, 0.4, 1.0, 0.5),
}


def bell(u, centre, width):
    return np.exp(-0.5 * ((u - centre) / width) ** 2) / (width * np.sqrt(2 * np.pi))


def captured(ts, log_tc):
    return -np.expm1(-np.asarray(ts)[:, None] / 10.0 ** log_tc[None, :])


def remaining(tr, log_te):
    return np.exp(-np.asarray(tr)[:, None] / 10.0 ** log_te[None, :])


def sampled_map(points, step, chosen):
    return sum(a * np.outer(bell(points, mc, wc), bell(points, me, we)) * step**2
               for a, mc, wc, me, we in chosen)


def shifts(ts, tr, points, cells):
    return captured(ts, points) @ cells @ remaining(tr, points).T


fine_map = sampled_map(fine, fine_step, parts.values())
true_map = sampled_map(grid, 0.5, parts.values())
clean = shifts(stress, recovery, fine, fine_map)
data = clean + noise * rng.standard_normal(clean.shape)
grid_error = np.abs(clean - shifts(stress, recovery, grid, true_map)).max()
assert grid_error < 0.3 * noise

# Mixed logarithmic derivative against direct blurring of the map
centre_part = parts["inside window"]
centre_map = sampled_map(fine, fine_step, [centre_part])
delta = 0.02
pair = np.exp([-delta, delta])
v = shifts(pair, pair, fine, centre_map)
derivative = -(v[1, 1] - v[1, 0] - v[0, 1] + v[0, 0]) / (4 * delta**2)


def blur_integrand(u):
    ratio = 10.0 ** (-u)
    return ratio * np.exp(-ratio) * bell(u, 0.0, 0.8)


blur_1d = quad(blur_integrand, -4, 7, epsabs=1e-11)[0]
assert abs(derivative / (centre_part[0] * blur_1d**2) - 1) < 2e-3
true_peak = centre_part[0] * bell(0.0, 0.0, 0.8) ** 2
blurred_peak = derivative * LN10**2


def half_height(z):
    return z * np.exp(-z) - 0.5 * np.exp(-1)


blur_width = np.log10(brentq(half_height, 1, 10) / brentq(half_height, 1e-6, 1))


# Damping of a ripple in ln(te), tested with a wide envelope
def damping(omega):
    return np.sqrt(np.pi / (omega * np.sinh(np.pi * omega)))


ripple = 5.0                # mV per unit ln(te)
ripple_error = noise * np.sqrt(2 / n_read)
omega_limit = brentq(lambda w: ripple * damping(w) - kappa * ripple_error, 0.5, 6)
u = np.linspace(-150, 150, 60001)
envelope = np.exp(-0.5 * (u / 20) ** 2)
response = np.sum(np.exp(1j * omega_limit * u) * envelope * np.exp(-np.exp(-u)))
response *= u[1] - u[0]
assert abs(abs(response) / damping(omega_limit) - 1) < 0.01
phase = np.tile(omega_limit * np.log(recovery), stress.size)
design = np.column_stack([np.cos(phase), np.sin(phase)])
fit_error = noise * np.sqrt(np.diag(np.linalg.inv(design.T @ design)))
assert np.all(np.abs(fit_error / ripple_error - 1) < 0.15)
ripple_period = 2 * np.pi / omega_limit / LN10

# Limits for an isolated trap group: full signal against asymptotic formulas
probe = 50.0                # mV


def signal(log_tc, log_te):
    return probe * captured(stress, np.array([log_tc])) @ remaining(
        recovery, np.array([log_te])).T


def limit(function, low, high):
    return 10.0 ** brentq(lambda p: np.linalg.norm(function(p)) / noise - kappa,
                          low, high)


instant, permanent = -30.0, 30.0
limits_full = np.array([
    limit(lambda p: signal(instant, p), -7, -5),
    limit(lambda p: signal(instant, p) - signal(instant, permanent), 4, 9),
    limit(lambda p: signal(p, permanent) - signal(instant, permanent), -6, -4),
    limit(lambda p: signal(p, permanent), 4, 9)])
gain_s = probe * np.sqrt(stress.size) / (kappa * noise)
gain_r = probe * np.sqrt(recovery.size) / (kappa * noise)
limits_formula = np.array([
    recovery[0] / np.log(gain_s), gain_s * np.linalg.norm(recovery),
    stress[0] / np.log(gain_r), gain_r * np.linalg.norm(stress)])
assert np.all(np.abs(limits_full / limits_formula - 1) < 0.02)


def strong_modes(ts, tr, readings, map_change=5.0):
    """Whitened modes that show a map change of the given norm (mV)."""
    uc, sc, vc = np.linalg.svd(captured(ts, grid), full_matrices=False)
    ue, se, ve = np.linalg.svd(remaining(tr, grid), full_matrices=False)
    i, j = np.where(np.outer(sc, se) * map_change / noise > 1)
    rows = np.einsum("ka,kb->kab", vc[i], ve[j]).reshape(i.size, -1)
    rows *= (sc[i] * se[j] / noise)[:, None]
    return rows, (uc.T @ readings @ ue)[i, j] / noise


def largest_step(x, s, dx, ds):
    state, change = np.concatenate([x, s]), np.concatenate([dx, ds])
    down = change < 0
    return min(1.0, np.min(-state[down] / change[down])) if down.any() else 1.0


def nonnegative_minimum(hessian, linear):
    """Minimize x.H.x/2 - b.x for x >= 0 by a primal-dual interior path."""
    n = linear.size
    scale = np.abs(linear).max()
    x, s = np.ones(n), np.full(n, scale)
    for _ in range(100):
        residual = hessian @ x - linear - s
        gap = x @ s
        if gap < 1e-6 and np.abs(residual).max() < 1e-8 * scale:
            return x
        matrix = hessian.copy()
        matrix[np.diag_indices(n)] += s / x
        factor = cho_factor(matrix, overwrite_a=True, check_finite=False)
        dx = cho_solve(factor, -residual - s, check_finite=False)
        ds = -s - s * dx / x
        a = largest_step(x, s, dx, ds)
        centre = (((x + a * dx) @ (s + a * ds)) / gap) ** 3 * gap / n
        target = centre - dx * ds
        dx = cho_solve(factor, -residual - s + target / x, check_finite=False)
        ds = -s + (target - s * dx) / x
        a = 0.99 * largest_step(x, s, dx, ds)
        x, s = x + a * dx, s + a * ds
    raise RuntimeError("interior-point iteration did not converge")


small_a, small_d = rng.standard_normal((40, 20)), rng.standard_normal(40)
small_x = nonnegative_minimum(small_a.T @ small_a, small_a.T @ small_d)
assert np.abs(small_x - nnls(small_a, small_d)[0]).max() < 1e-3

modes, coefficients = strong_modes(stress, recovery, data)
n_modes = coefficients.size
misfit_target = n_modes + np.sqrt(2 * n_modes)
gram, linear_term = modes.T @ modes, modes.T @ coefficients


def regularized_map(penalty, upper):
    def solve(log_weight):
        h = gram + 10.0 ** (2 * log_weight) * penalty
        x = nonnegative_minimum(h, linear_term)
        return x, np.sum((modes @ x - coefficients) ** 2), h

    root = brentq(lambda p: np.log(solve(p)[1] / misfit_target),
                  -1.5, upper, xtol=0.01)
    x, misfit, h = solve(root)
    gradient = h @ x - linear_term
    assert x.min() >= 0 and gradient.min() > -1e-7 * np.abs(linear_term).max()
    assert abs(x @ gradient) < 1e-2
    assert abs(misfit / misfit_target - 1) < 0.1
    return x.reshape(n_side, n_side), misfit, 10.0**root


second = np.diff(np.eye(n_side), n=2, axis=0)
bend = second.T @ second
norm_map, norm_misfit, norm_weight = regularized_map(np.eye(n_side**2), 1.0)
smooth_map, smooth_misfit, smooth_weight = regularized_map(
    np.kron(bend, np.eye(n_side)) + np.kron(np.eye(n_side), bend), 2.0)


def feasible_range(rows, values, mask):
    """Smallest and largest region total over all nonnegative fitting maps."""
    weight = mask.astype(float).ravel()
    constraint = LinearConstraint(
        np.vstack([rows, np.ones(weight.size)]),
        np.append(values - kappa, 0.0), np.append(values + kappa, ceiling))
    ends = []
    for sign in (1.0, -1.0):
        answer = milp(sign * weight, constraints=constraint,
                      bounds=Bounds(0.0, np.inf))
        assert answer.success, answer.message
        ends.append(sign * answer.fun)
    return ends


capture_class = np.where(grid < -4, 0, np.where(grid > 4, 2, 1))
emission_class = np.where(grid < -5, 0, np.where(grid > 4, 2, 1))
names = ("fast", "in", "slow")
table = {}
for i in range(3):
    for j in range(3):
        mask = np.outer(capture_class == i, emission_class == j)
        low, high = feasible_range(modes, coefficients, mask)
        table[names[i], names[j]] = (true_map[mask].sum(), low, high,
                                     norm_map[mask].sum(), smooth_map[mask].sum())
for truth, low, high, _, _ in table.values():
    assert low - 1e-3 <= truth <= high + 1e-3
for key in (("in", "in"), ("fast", "in"), ("in", "slow")):
    truth, low, high = table[key][:3]
    assert high - low < truth               # total is bounded by the data
for column in (3, 4):
    assert abs(table["in", "in"][column] / table["in", "in"][0] - 1) < 0.25
hidden = table["in", "fast"]
assert hidden[1] < 1.0 and hidden[2] > 0.5 * ceiling
assert hidden[3] < 0.2 * hidden[0]
late = table["slow", "in"]
assert late[1] < 0.5 * late[0] and late[2] > 3 * late[0]

# Position inside two regions whose totals are bounded
fast_part = np.outer(grid <= -6, emission_class == 1)
slow_part = np.outer(capture_class == 1, grid >= 6.5)
fast_range = feasible_range(modes, coefficients, fast_part)
slow_range = feasible_range(modes, coefficients, slow_part)
assert fast_range[0] < 0.1 * table["fast", "in"][0]
assert fast_range[1] > 0.8 * table["fast", "in"][0]
assert slow_range[0] < 0.1 * table["in", "slow"][0]
assert slow_range[1] > 0.5 * table["in", "slow"][0]

# Trace of the hidden charge alone, then earlier readings to bound it on this grid.
# The upper ends stay low only because the grid has no te below 1e-7 s.
# The first start lies on the region's fastest cell, the second two decades before.
hidden_map = sampled_map(fine, fine_step, [parts["fast emission"]])
hidden_trace = shifts(stress, recovery, fine, hidden_map).max()
assert hidden_trace < noise
hidden_mask = np.outer(capture_class == 1, emission_class == 0)
early_cases = []
for first, count, cutoffs in ((-7, 34, (5.0, 10.0)), (-9, 40, (10.0,))):
    early = 10.0 ** np.linspace(first, 4, count)
    early_data = shifts(stress, early, fine, fine_map)
    early_data += noise * rng.standard_normal(early_data.shape)
    for cutoff in cutoffs:
        early_modes, early_values = strong_modes(stress, early, early_data, cutoff)
        low, high = feasible_range(early_modes, early_values, hidden_mask)
        assert low <= hidden[0] <= high
        assert high < hidden[2]
        early_cases.append((early[0], early_values.size, low, high))
assert early_cases[-1][3] - early_cases[-1][2] < hidden[0]

# Neglected effect: one device stressed repeatedly without emptying its traps
occupied = np.zeros_like(fine_map)
sequence = []
for time in stress:
    occupied = 1 - (1 - occupied) * np.exp(-time / 10.0**fine)[:, None]
    sequence.append((fine_map * occupied).sum(axis=0) @ remaining(recovery, fine).T)
    occupied *= np.exp(-recovery[-1] / 10.0**fine)[None, :]
no_reset_error = np.abs(np.array(sequence) - clean).max()

# Other neglected effects, with rough assumed device parameters
kt = const.k * temperature / const.e                        # eV
field = oxide_volt / oxide_nm                               # V/nm
depth, activation, hot = 1.0, 0.5, 423.0                    # nm, eV, K
barrier, mass_ratio, drift = 2.7, 0.42, 5.0                 # eV, m0, mV/K
feedback = depth * clean.max() * 1e-3 / oxide_nm / kt / LN10
back_emission = np.exp(-depth * field / kt)
hot_shift = activation * const.e / const.k * (1 / temperature - 1 / hot) / LN10
wkb = 4 * np.sqrt(2 * mass_ratio * const.m_e) * const.e**1.5 / (
    3 * const.hbar * const.e * field * 1e9)


def tunnel_integrand(energy):
    return np.exp(-wkb * max(barrier - energy, 0) ** 1.5) * np.log1p(
        np.exp(-energy / kt))


supply = 4 * np.pi * const.m_e * const.e * (kt * const.e) / const.h**3
current = supply * const.e * quad(tunnel_integrand, 0, 4, epsabs=0,
                                  points=[0.5, 1, 2, barrier], limit=300)[0]
fluence = current * stress[-1] / const.e * 1e-4             # cm^-2

print(f"oxide {oxide_nm:.0f} nm, {oxide_volt:.0f} V, {10*field:.1f} MV/cm, "
      f"{temperature:.0f} K")
print(f"stress times {stress[0]:.0e} to {stress[-1]:.0e} s: {stress.size}")
print(f"recovery times {recovery[0]:.0e} to {recovery[-1]:.0e} s: {recovery.size}")
print(f"noise {noise:.1f} mV; readings {n_read}; map cells {n_side**2}")
print(f"trap ceiling {trap_ceiling:.1e} cm^-2 = {ceiling:.0f} mV")
print("true parts: mV; log10 tc/s, width; log10 te/s, width")
for name, p in parts.items():
    print(f"  {name}: {p[0]:.0f}; {p[1]:.2f}, {p[2]:.1f}; {p[3]:.2f}, {p[4]:.1f}")
print(f"clean shift, longest stress, first reading: {clean[-1, 0]:.2f} mV")
print(f"clean shift, longest stress, last reading: {clean[-1, -1]:.2f} mV")
print(f"clean shift, shortest stress, first reading: {clean[0, 0]:.2f} mV")
print(f"largest grid error: {grid_error:.3f} mV")
print(f"blur full width at half height: {blur_width:.3f} decades")
print(f"central map density, true: {true_peak:.2f} mV/decade^2")
print(f"central density, mixed derivative: {blurred_peak:.2f} mV/decade^2")
middle = n_side // 2
print(f"central density, norm fit: {norm_map[middle, middle]/0.25:.2f} mV/decade^2")
print(f"central density, smooth fit: {smooth_map[middle, middle]/0.25:.2f} "
      "mV/decade^2")
print(f"ripple {ripple:.1f} mV per e-fold: omega limit {omega_limit:.3f}, "
      f"period {ripple_period:.3f} decades")
print(f"isolated group {probe:.0f} mV, level {kappa:.0f} sigma; full / formula:")
for label, a, b in zip(("te visible above", "te permanent above",
                        "tc instantaneous below", "tc invisible above"),
                       limits_full, limits_formula):
    print(f"  {label}: {a:.3e} / {b:.3e} s")
coverage = erf(kappa / np.sqrt(2)) ** n_modes
print(f"modes kept {n_modes}; joint noise coverage {100*coverage:.2f} %")
print(f"misfit target {misfit_target:.1f}; norm {norm_misfit:.1f}; "
      f"smooth {smooth_misfit:.1f}")
print(f"lambda norm {norm_weight:.3f}, smooth {smooth_weight:.3f} per mV")
print("capture/emission: true; min, max; norm fit, smooth fit (mV)")
for (a, b), row in table.items():
    print(f"  {a}/{b}: {row[0]:.1f}; {row[1]:.1f}, {row[2]:.1f}; "
          f"{row[3]:.1f}, {row[4]:.1f}")
print(f"fast/in cells centred at tc<=1e-6 s: true {true_map[fast_part].sum():.1f}; "
      f"{fast_range[0]:.1f}, {fast_range[1]:.1f} mV")
print(f"in/slow cells centred at te>=10^6.5 s: true {true_map[slow_part].sum():.1f}; "
      f"{slow_range[0]:.1f}, {slow_range[1]:.1f} mV")
print(f"largest trace of hidden fast-emission part: {hidden_trace:.3f} mV")
for first_time, kept, low, high in early_cases:
    print(f"in/fast range, first reading {first_time:.0e} s, {kept} modes: "
          f"{low:.1f}, {high:.1f} mV")
print(f"largest error without reset, rising stress times: {no_reset_error:.2f} mV")
print(f"field feedback from largest reading, depth {depth:.1f} nm: {feedback:.3f} decades in tc")
print(f"oxide-field factor in emission/capture rate ratio: {back_emission:.2e}")
print(f"drift {drift:.1f} mV/K: one sigma equals {noise/drift:.2f} K")
print(f"activation {activation:.1f} eV, use at {hot:.0f} K: "
      f"times shorter by {hot_shift:.2f} decades")
print(f"tunnelling, barrier {barrier:.1f} eV, mass {mass_ratio:.2f} m0: "
      f"{fluence:.1e} cm^-2 in longest stress")
print("tests ok")
```

It prints:

```
oxide 50 nm, 15 V, 3.0 MV/cm, 300 K
stress times 1e-04 to 1e+04 s: 17
recovery times 1e-05 to 1e+04 s: 28
noise 0.5 mV; readings 476; map cells 841
trap ceiling 1.0e+12 cm^-2 = 2320 mV
true parts: mV; log10 tc/s, width; log10 te/s, width
  inside window: 120; 0.00, 0.8; 0.00, 0.8
  fast emission: 80; 0.00, 0.8; -6.25, 0.3
  slow emission: 80; 1.00, 0.5; 6.00, 0.4
  fast capture: 80; -6.00, 0.4; -1.00, 0.5
  slow capture: 100; 6.00, 0.4; 1.00, 0.5
clean shift, longest stress, first reading: 281.43 mV
clean shift, longest stress, last reading: 78.73 mV
clean shift, shortest stress, first reading: 79.98 mV
largest grid error: 0.110 mV
blur full width at half height: 1.062 decades
central map density, true: 29.84 mV/decade^2
central density, mixed derivative: 20.30 mV/decade^2
central density, norm fit: 24.79 mV/decade^2
central density, smooth fit: 26.09 mV/decade^2
ripple 5.0 mV per e-fold: omega limit 2.605, period 1.047 decades
isolated group 50 mV, level 4 sigma; full / formula:
  te visible above: 2.157e-06 / 2.157e-06 s
  te permanent above: 1.159e+06 / 1.164e+06 s
  tc instantaneous below: 2.047e-05 / 2.047e-05 s
  tc invisible above: 1.390e+06 / 1.394e+06 s
modes kept 167; joint noise coverage 98.95 %
misfit target 185.3; norm 185.0; smooth 185.9
lambda norm 1.182, smooth 1.091 per mV
capture/emission: true; min, max; norm fit, smooth fit (mV)
  fast/fast: 0.0; 0.0, 2041.0; 0.0, 0.0
  fast/in: 80.0; 70.0, 86.2; 79.4, 79.1
  fast/slow: 0.0; 0.0, 1.0; 0.0, 0.0
  in/fast: 79.9; 0.0, 2041.3; 0.0, 1.1
  in/in: 120.0; 116.1, 179.4; 121.8, 121.7
  in/slow: 80.0; 70.8, 85.3; 80.2, 80.1
  slow/fast: 0.0; 0.0, 2041.3; 0.0, 2.4
  slow/in: 100.0; 0.0, 2042.5; 1.9, 21.4
  slow/slow: 0.0; 0.0, 2041.8; 0.9, 1.0
fast/in cells centred at tc<=1e-6 s: true 59.9; 0.0, 85.7 mV
in/slow cells centred at te>=10^6.5 s: true 20.0; 0.0, 84.2 mV
largest trace of hidden fast-emission part: 0.093 mV
in/fast range, first reading 1e-07 s, 201 modes: 65.7, 152.0 mV
in/fast range, first reading 1e-07 s, 243 modes: 65.7, 152.0 mV
in/fast range, first reading 1e-09 s, 250 modes: 71.6, 90.1 mV
largest error without reset, rising stress times: 6.94 mV
field feedback from largest reading, depth 1.0 nm: 0.095 decades in tc
oxide-field factor in emission/capture rate ratio: 9.12e-06
drift 5.0 mV/K: one sigma equals 0.10 K
activation 0.5 eV, use at 423 K: times shorter by 2.44 decades
tunnelling, barrier 2.7 eV, mass 0.42 m0: 2.5e+02 cm^-2 in longest stress
tests ok
```
